CENTRAL PEAK FROM A SOFT MODE COUPLED TO A RELAXATION

1. Statement

A lattice mode with coordinate Q has the susceptibility

  1/χ(ω) = ω∞² − ω² − iγω − δ²/(1 − iωτ),  (1)

where γ > 0 is a damping rate, δ > 0 a coupling and τ the relaxation time of a second variable. Define

  ω₀² = ω∞² − δ²,  (2)

and let ω₀² > 0. In classical equilibrium at temperature T, as τ → ∞ with ω∞, δ and γ fixed, the fluctuation spectrum of Q splits into two parts.

(a) Phonon sidebands. They form the spectrum of a damped oscillator of frequency ω∞. Both sidebands together have the weight

  W_ph = kT/ω∞².  (3)

For γ < √2 ω∞ their maxima lie at ω = ±√(ω∞² − γ²/2), which tends to ±ω∞ for γ → 0.

(b) A central peak. It is a Lorentzian about ω = 0 with weight and half width

  W_c = kT δ²/(ω₀² ω∞²),  Γ_c = ω₀²/(ω∞² τ).  (4)

If δ stays constant while ω₀² falls to zero at a transition, then ω∞ falls to δ and no further. The central peak narrows to zero width and its weight diverges, while the sidebands keep a finite frequency and a finite weight.

2. Premises and conventions

The mode belongs to the R point of a simple cubic lattice with lattice constant a, at the wave vector (π/a)(1, 1, 1). In the cell with integer indexes n₁, n₂, n₃ its phase factor is exp[iπ(n₁ + n₂ + n₃)] = ±1. The factor is real, so Q can be taken real, and it changes sign from each cell to its nearest neighbours. The force f conjugate to Q alternates in the same way. Hence χ is the response to a staggered force, not to a uniform electric field. Q stands for one component of the mode and is mass-weighted, so that its kinetic energy is Q̇²/2.

The second variable y is scaled so that the potential energy reads

  V = ½ω∞²Q² − δQy + ½y².  (5)

The mode is inertial and damped, and y relaxes down the slope of V:

  Q̈ + γQ̇ = −∂V/∂Q + f = −ω∞²Q + δy + f,
  τẏ = −∂V/∂y = δQ − y.  (6)

These are the equations for mean values. Thermal random forces accompany both friction terms and maintain the Boltzmann distribution at temperature T. Statistics are classical, and k is the Boltzmann constant.

Time dependence is exp(−iωt), and ω is an angular frequency. The spectrum is

  S(ω) = ∫ dt exp(iωt) ⟨Q(t)Q(0)⟩,  (7)

with t running from −∞ to ∞. The weight of a part of the spectrum is its integral over dω/2π, so the total weight is ⟨Q²⟩. Half width means half width at half maximum in ω.

3. The susceptibility

For f, Q and y proportional to exp(−iωt), the second line of (6) gives (1 − iωτ)y = δQ, hence

  y = δQ/(1 − iωτ).

Inserted in the first line, this yields

  [ω∞² − ω² − iγω − δ²/(1 − iωτ)] Q = f.

The bracket is 1/χ = f/Q, which proves (1). At ω = 0 it equals ω∞² − δ² = ω₀². At frequencies far above 1/τ the last term tends to zero, because y cannot follow, and the restoring constant is ω∞². Thus ω₀² is the stiffness with y relaxed and ω∞² the stiffness with y frozen.

4. Stability

Without a force, solutions proportional to exp(zt) obey (z² + γz + ω∞²)(1 + τz) − δ² = 0, or

  τz³ + (1 + γτ)z² + (γ + τω∞²)z + ω₀² = 0.  (8)

All coefficients are positive for ω₀² > 0. By the Routh–Hurwitz criterion, every root of such a cubic has a negative real part if the product of the two middle coefficients exceeds the product of the outer two. The difference of these products is

  (1 + γτ)(γ + τω∞²) − τω₀² = γ + γ²τ + γτ²ω∞² + τδ²,

which is positive. The system is therefore stable. Since z = −iω, all poles of χ lie in the lower half of the complex ω plane.

5. The spectrum

The classical fluctuation–dissipation theorem for equilibrium gives

  S(ω) = (2kT/ω) Im χ(ω).  (9)

Let D = 1/χ. Separating the relaxation term by

  1/(1 − iωτ) = (1 + iωτ)/(1 + ω²τ²),

one finds

  Re D = ω∞² − ω² − δ²/(1 + ω²τ²),
  Im D = −ωΦ(ω), with Φ(ω) = γ + δ²τ/(1 + ω²τ²).

Because Im(1/D) = −Im D/|D|²,

  S(ω) = 2kT Φ(ω)/[(Re D)² + ω²Φ(ω)²].  (10)

The spectrum is positive and even in ω.

6. The total weight

χ is analytic in the upper half plane and falls off as 1/ω² at large |ω|. The Kramers–Kronig relation at zero frequency therefore holds:

  χ(0) = (1/π) ∫ dω Im χ(ω)/ω.

With (9) this becomes

  ∫ S dω/2π = kT χ(0) = kT/ω₀².  (11)

The total does not depend on τ or γ. It equals the sum of the two weights claimed:

  W_ph + W_c = (kT/ω∞²)(1 + δ²/ω₀²) = (kT/ω∞²)(ω∞²/ω₀²) = kT/ω₀².  (12)

It remains to show where the weight lies.

7. Low frequencies: the central peak

Put ω = x/τ and keep |x| ≤ X with a fixed X. As τ → ∞, the terms ω² = x²/τ² and γω = γx/τ vanish from D, which leaves

  D → ω∞² − δ²/(1 − ix) = (ω₀² − ixω∞²)/(1 − ix).

Its squared modulus is (ω₀⁴ + x²ω∞⁴)/(1 + x²). This is at least ω₀⁴, since ω∞ > ω₀, so the limit of 1/D is uniform in the window. Also

  Φ/τ = γ/τ + δ²/(1 + x²) → δ²/(1 + x²).

Dividing (10) by τ and inserting both limits gives

  S/τ → 2kT δ²/(ω₀⁴ + x²ω∞⁴).  (13)

To read off weight and width, return to x = ωτ and divide numerator and denominator by ω∞⁴τ²:

  S → [2kT δ²/(ω∞⁴τ)]/[ω² + ω₀⁴/(ω∞⁴τ²)] = 2W_c Γ_c/(ω² + Γ_c²).

The second form follows because Γ_c² = ω₀⁴/(ω∞⁴τ²) and W_cΓ_c = kT δ²/(ω∞⁴τ). A function 2Γ_c/(ω² + Γ_c²) integrates to 1 over dω/2π and has half width Γ_c. This proves the form and the constants in (4).

The weight inside the window |ω| ≤ X/τ tends to

  W_c (2/π) arctan(Xω∞²/ω₀²),  (14)

which approaches W_c as X grows.

8. Finite frequencies: the sidebands

Now keep |ω| ≥ η with a fixed η > 0. As τ → ∞, the extra friction δ²τ/(1 + ω²τ²) is at most δ²/(η²τ) and vanishes. So does the extra stiffness δ²/(1 + ω²τ²). Hence

  S → S_ph(ω) = 2kTγ/[(ω∞² − ω²)² + γ²ω²].  (15)

The limiting denominator has no zero at real ω, because γ > 0. For |ω| > 2ω∞ one has |Re D| ≥ ω² − ω∞² ≥ ¾ω², so S is bounded there by a constant times 1/ω⁴, with the same constant for all τ above some value. The limit may therefore be taken under the integral.

S_ph is the spectrum of the oscillator without coupling. The argument that led to (11), repeated with δ = 0, gives its full weight as kT/ω∞² = W_ph. The weight in |ω| ≥ η thus tends to W_ph − r(η), where r(η) is the part of the weight of S_ph inside |ω| < η. Since S_ph is finite at ω = 0, r(η) → 0 for η → 0.

For the position of the maxima, put u = ω². The denominator (ω∞² − u)² + γ²u has the derivative −2(ω∞² − u) + γ², which vanishes at u = ω∞² − γ²/2. The second derivative is 2, so this is a minimum of the denominator and a maximum of S_ph. It lies at positive u if γ < √2 ω∞.

9. No weight between the two parts

The frequencies X/τ < |ω| < η are left. Their weight is the total (11) minus the weights of Sections 7 and 8. By (12) it tends to

  r(η) + W_c[1 − (2/π) arctan(Xω∞²/ω₀²)].

Both terms can be made as small as desired by a small η and a large X. No further weight exists in the limit, and the division into (3) and (4) is complete.

10. Meaning of the two weights

The same weights follow from the potential alone. At fixed y, completing the square in (5) gives

  V = ½ω∞²(Q − δy/ω∞²)² + ½(ω₀²/ω∞²)y².

The two squares fluctuate independently under the Boltzmann distribution. The first gives Q a variance kT/ω∞² about the centre δy/ω∞². The second gives ⟨y²⟩ = kT ω∞²/ω₀², so the centre itself has the variance

  (δ²/ω∞⁴)⟨y²⟩ = kT δ²/(ω₀²ω∞²).

These are W_ph and W_c. The sidebands are vibrations about a centre set by y, and the central peak is the slow wandering of that centre.

The width has an equally direct origin. When Q follows its centre, Q = δy/ω∞², the second line of (6) becomes τẏ = −(1 − δ²/ω∞²)y = −(ω₀²/ω∞²)y. This is decay at the rate Γ_c.

11. Approach to the transition

Take δ, γ and τ independent of temperature and let

  ω₀² = A(T − T_c), T > T_c, A > 0.  (16)

The limit τ → ∞ is taken first at each T, and T → T_c afterwards. From (2), ω∞² = δ² + A(T − T_c). Therefore, as T → T_c,

  ω∞ → δ,
  W_ph → kT_c/δ²,
  W_c ≈ kT_c/[A(T − T_c)] → ∞,
  Γ_c ≈ A(T − T_c)/(δ²τ) → 0.

The share of the central peak in the total weight is

  W_c/(W_ph + W_c) = δ²/ω∞²,  (17)

which tends to 1. The static susceptibility 1/ω₀² diverges although the sideband frequency does not vanish. The softening that remains is carried by the central peak.

12. Numerical illustration: a model R-point mode for SrTiO₃

Consider a model of the R-point mode in cubic SrTiO₃ with an assumed transition temperature T_c = 105 K. Frequencies are stated as energies ħω. The other assumed parameters are ħδ = 1 meV, ħγ = 0.2 meV, ħ²A = 0.05 meV²/K and τ = 100 ps. The results belong to this model. The chosen temperature is T = 107 K.

Stiffnesses. Equation (16) gives ħ²ω₀² = 0.100 meV², so ħω₀ = 0.316 meV. Equation (2) gives ħ²ω∞² = 1.10 meV², so ħω∞ = 1.05 meV. The product ω∞τ is 159, so the relaxation is slow compared with the vibration.

Sidebands. Their maxima lie at ħω = ±1.04 meV. Their weight is W_ph = 35.0 amu Å².

Central peak. Its weight is W_c = 350 amu Å², a share 0.909 of the total by (17). Its half width is Γ_c = 9.09 × 10⁸ s⁻¹, or ħΓ_c = 5.984 × 10⁻⁴ meV.

Comparison at finite τ. The slow root of the full cubic (8) gives the decay energy ħ|z| = 5.977 × 10⁻⁴ meV, to be set against ħΓ_c. Integrating the full spectrum (10) over |ħω| < 0.1 meV gives a share 0.907 of the total weight, to be set against 0.909 from (17).

At 2.00 K above its transition, the model thus holds most of its fluctuation weight in the central peak, while its sidebands remain close to ħδ.